# Residual heat and pulse timing in a second-order memristor

**Model and conventions.** A conducting filament in an oxide has a hot core at temperature $T$ inside a warm shell at temperature $T_s$; the contacts stay at $T_0$. The core has no heat capacity, so the electrical power $P$ released in it flows at once into the shell through a thermal resistance $R_c$. The shell has heat capacity $C_{th}$ and loses heat to the contacts through $R_{th}$:

$$T = T_s + R_c P,\qquad C_{th}\frac{dT_s}{dt} = P-\frac{T_s-T_0}{R_{th}} .$$

All thermal parameters are constant. A heating pulse of power $P_h$ and width $t_h$ comes first, then a programming pulse of power $P_p$ and width $t_p$. Each power is constant during its pulse and zero outside it. The delay $\Delta t$ runs from the end of the heating pulse to the start of the programming pulse.

The device has two state variables. The first is a dimensionless filament state $w$, which sets the conductance and obeys

$$\frac{dw}{dt}=G\,e^{-E_a/kT}$$

during the programming pulse, with activation energy $E_a$ and Boltzmann constant $k$. The factor $G>0$ contains the electrical drive. Neither $G$ nor the powers depend on $w$ or on $T$. The second state variable is the shell temperature, which makes the memristor second-order.

## Problem 1. The heat left by the first pulse

The shell starts at $T_0$. Find its temperature rise $\Delta T$ at the end of the heating pulse, and the rise that remains after the delay $\Delta t$.

**Solution.** Let $u=T_s-T_0$ and $\tau=R_{th}C_{th}$. Dividing the heat balance by $C_{th}$ gives

$$\frac{du}{dt}=\frac{R_{th}P-u}{\tau}.$$

With $P=P_h$ and $u(0)=0$ the solution is $u=R_{th}P_h(1-e^{-t/\tau})$. At $t=t_h$ it reaches

$$\Delta T=R_{th}P_h\left(1-e^{-t_h/\tau}\right).$$

After the pulse $P=0$, so $du/dt=-u/\tau$, and the rise after the delay is

$$u=\Delta T\,x,\qquad x=e^{-\Delta t/\tau}.$$

The variable $x$ runs from 1 at zero delay towards 0 at long delay. The core drops to the shell temperature as soon as the power ends, so the shell alone carries the thermal memory.

## Problem 2. The temperature during the second pulse

Find the core temperature at time $t$ after the start of the programming pulse. Show that it becomes constant within the pulse when $t_p/\tau\to0$ at fixed power.

**Solution.** The equation of Problem 1 now has $P=P_p$ and $u(0)=\Delta T\,x$. Its solution is

$$u(t)=\Delta T\,x\,e^{-t/\tau}+R_{th}P_p\left(1-e^{-t/\tau}\right).$$

The core lies above the shell by $R_cP_p$. With

$$T_1=T_0+R_cP_p$$

the core temperature is

$$T(t)=T_1+R_{th}P_p\left(1-e^{-t/\tau}\right)+\Delta T\,x\,e^{-t/\tau}.$$

For $0\le t\le t_p$ and $t_p/\tau\to0$, the factor $e^{-t/\tau}$ tends to 1. The second term vanishes and

$$T\to T_1+\Delta T\,x .$$

Thus $T_1$ is the core temperature in a short programming pulse that has no predecessor, and the residual heat adds to it.

## Problem 3. The enhancement of the state change

Let $M$ be the change of $w$ in the programming pulse divided by the change that the same pulse causes without a heating pulse before it. Find $M(\Delta t)$ for $t_p\ll\tau$.

**Solution.** At constant temperature the change is $\Delta w=G\,t_p\,e^{-E_a/kT}$. The factor $G\,t_p$ cancels in the ratio:

$$M=\exp\left[\frac{E_a}{k}\left(\frac1{T_1}-\frac1{T_1+\Delta T\,x}\right)\right]
=\exp\left[\frac{E_a\,\Delta T\,x}{kT_1\,(T_1+\Delta T\,x)}\right].$$

Define two pure numbers,

$$\beta=\frac{E_a\,\Delta T}{kT_1^2},\qquad r=\frac{\Delta T}{T_1}.$$

Then

$$\boxed{M(\Delta t)=\exp\left(\frac{\beta x}{1+rx}\right),\qquad x=e^{-\Delta t/\tau}}$$

At zero delay $M(0)=e^{\beta/(1+r)}$. At long delay $x\to0$ and $M\to1$, so the heating pulse no longer affects the change made by the programming pulse.

## Problem 4. The simple double exponential

Show when $M$ may be replaced by $e^{\beta x}=\exp\left(\beta e^{-\Delta t/\tau}\right)$. Find a delay beyond which this form is too large by less than a chosen fraction $\varepsilon$.

**Solution.** Separate the linear part of the exponent:

$$\frac{\beta x}{1+rx}=\beta x-\frac{\beta r x^2}{1+rx}.$$

Hence

$$\frac{e^{\beta x}}{M}=\exp\left(\frac{\beta r x^2}{1+rx}\right).$$

The right side exceeds 1 for every $x>0$, so the simple form overestimates the enhancement. It also lies below $e^{\beta r x^2}$. The replacement is therefore justified when

$$\beta r x^2\ll1,\qquad \beta r=\frac{E_a\,\Delta T^2}{kT_1^3}.$$

A small ratio $\Delta T/T_1$ does not suffice by itself, because $r$ is multiplied by $\beta$.

The overestimate stays below the fraction $\varepsilon$ if $\beta r x^2\le\ln(1+\varepsilon)$. When $\beta r>\ln(1+\varepsilon)$, this means

$$\Delta t\ge t_{lin}=\frac{\tau}{2}\ln\frac{\beta r}{\ln(1+\varepsilon)} .$$

When $\beta r\le\ln(1+\varepsilon)$, the condition holds from zero delay on.

## Problem 5. The delay for a given enhancement

(a) Find the delay $t_m$ at which the enhancement equals $m$, where $1<m\le M(0)$.

(b) Find the delay $t_e$ at which it has fallen to $M(0)/e$, and the least $\Delta T$ for which such a delay exists.

**Solution.** (a) Set $\beta x/(1+rx)=\ln m$. Taking reciprocals gives

$$\frac{1}{\beta x}+\frac r\beta=\frac1{\ln m},\qquad\text{so}\qquad \frac1x=\frac{\beta}{\ln m}-r .$$

Since $\Delta t=\tau\ln(1/x)$,

$$t_m=\tau\ln\left(\frac{\beta}{\ln m}-r\right).$$

(b) Here the logarithm of the enhancement has dropped by one:

$$\ln m=\frac{\beta}{1+r}-1=\frac{\beta-1-r}{1+r}.$$

Insert this into part (a):

$$\frac1x=\frac{\beta(1+r)}{\beta-1-r}-r=\frac{\beta+r+r^2}{\beta-1-r}=1+\frac{(1+r)^2}{\beta-1-r}.$$

Therefore

$$t_e=\tau\ln\left[1+\frac{(1+r)^2}{\beta-1-r}\right],\qquad \beta>1+r .$$

The condition says that $M(0)>e$. If it fails, the enhancement cannot fall by a factor $e$, because its lower limit is 1. Write $\beta=Ar$ with $A=E_a/kT_1>1$. The condition becomes $r(A-1)>1$, or

$$\Delta T>\Delta T_{min}=\frac{T_1}{E_a/kT_1-1}.$$

## Problem 6. Two time scales from one cooling time

Find the leading form of $t_e$ for large $\beta$ at fixed $r$ and explain it by the cooling rate. Then find how the excess $M-1$ decays at long delay.

**Solution.** For $\beta\to\infty$ the fraction in the logarithm tends to $(1+r)^2/\beta$, which is small. With $\ln(1+z)\to z$,

$$t_e\to\frac{\tau(1+r)^2}{\beta}=\tau\,\frac{k\,(T_1+\Delta T)^2}{E_a\,\Delta T}.$$

If in addition $r\ll1$, this reduces to $t_e\to\tau/\beta$.

The cooling rate gives the same answer. At zero delay the residual heat falls at the rate $\Delta T/\tau$. Near $T_h=T_1+\Delta T$ the Arrhenius exponent changes by $E_a/kT_h^2$ per unit of temperature, so a drop of $kT_h^2/E_a$ costs one factor $e$. Dividing this drop by the cooling rate gives the time above. The hot temperature $T_h$ enters because the first loss of enhancement takes place there.

The slope of the timing curve follows by differentiation, with $dx/d\Delta t=-x/\tau$:

$$-\frac{d\ln M}{d\Delta t}=\frac1\tau\,\frac{\beta x}{(1+rx)^2}.$$

At $x=1$ it equals the reciprocal of the large-$\beta$ form of $t_e$.

At long delay $x\to0$, and expansion of the exponential gives

$$M-1\to\beta x=\beta\,e^{-\Delta t/\tau}.$$

The excess then decays with $\tau$ itself. One thermal time constant thus yields an early time scale $\tau(1+r)^2/\beta$ and a late one $\tau$.

## Problem 7. A programming pulse of finite width

Let $t_p/\tau$ be finite. Show that the enhancement $\overline M$ of the whole pulse lies between two values that need no integration.

**Solution.** Without a heating pulse the core temperature is

$$T_a(t)=T_1+R_{th}P_p\left(1-e^{-t/\tau}\right).$$

The heating pulse adds $\theta(t)=\Delta T\,x\,e^{-t/\tau}$. The two state changes have the ratio

$$\overline M=\frac{\int_0^{t_p}e^{-E_a/k(T_a+\theta)}\,dt}{\int_0^{t_p}e^{-E_a/kT_a}\,dt}
=\frac{\int_0^{t_p}q(t)\,e^{-E_a/kT_a}\,dt}{\int_0^{t_p}e^{-E_a/kT_a}\,dt},$$

$$q(t)=\exp\left[\frac{E_a\,\theta}{kT_a(T_a+\theta)}\right].$$

So $\overline M$ is a mean of $q$ with positive weights. During the pulse $T_a$ rises and $\theta$ falls. The exponent of $q$ decreases with $T_a$ at fixed $\theta$. At fixed $T_a$ it increases with $\theta$, since it equals $(E_a/k)[1/T_a-1/(T_a+\theta)]$. Both changes lower $q$, and therefore

$$q(t_p)<\overline M<q(0)=M .$$

The short-pulse result of Problem 3 is an upper bound for a pulse of finite width.

## Problem 8. An HfO₂ filament under nanosecond pulse pairs

A model filament in HfO₂ has contacts at 300 K. The heating pulse has a power of 2 × 10⁻⁴ W and a width of 20 ns. The programming pulse has 10⁻⁴ W and 1 ns. The following parameters are assumed: $R_{th}$ = 10⁶ K/W, $C_{th}$ = 2 × 10⁻¹⁴ J/K, $R_c$ = 2 × 10⁶ K/W and $E_a$ = 1 eV.

(a) Find $\tau$, $\Delta T$, $T_1$, $\beta$ and $r$.

(b) Tabulate the enhancement against the delay and compare it with the simple double exponential.

(c) Find $t_e$ and the delay at which the enhancement has fallen to 2.

(d) Find the least heating power for which $t_e$ exists at the same pulse width.

(e) Bound the effect of the finite programming pulse at a delay of 10 ns.

**Solution.** (a) The thermal time constant is $\tau=R_{th}C_{th}$ = 20.0 ns. Problem 1 gives $\Delta T$ = 126 K, and Problem 2 gives $T_1$ = 500 K. The two pure numbers are $\beta$ = 5.87 and $r$ = 0.253.

(b) Problem 3 gives the third column of the table, and Problem 4 the fourth.

| $\Delta t$ (ns) | residual rise $\Delta T\,x$ (K) | $M$ | $e^{\beta x}$ |
|---|---|---|---|
| 0 | 126 | 108 | 354 |
| 5 | 98.5 | 45.5 | 96.6 |
| 10 | 76.7 | 21.9 | 35.1 |
| 20 | 46.5 | 7.21 | 8.66 |
| 40 | 17.1 | 2.16 | 2.21 |
| 80 | 2.32 | 1.11 | 1.11 |

Here $\beta r$ = 1.48, so the simple form is not justified at zero delay. For an allowed overestimate of 10 % Problem 4 gives $t_{lin}$ = 27.5 ns. Beyond this delay the last two columns agree within that margin.

(c) The enhancement first falls by a factor $e$ at

$$t_e=\tau\ln\left[1+\frac{(1+r)^2}{\beta-1-r}\right],$$

which is 5.85 ns. This is shorter than $\tau$. The large-$\beta$ form $\tau(1+r)^2/\beta$ gives 5.35 ns. The further limit $\tau/\beta$ gives 3.41 ns; it is smaller by the factor $(1+r)^2$ = 1.57, because it ignores the difference between $T_1$ and $T_1+\Delta T$.

With $m=2$, Problem 5 gives $t_m=\tau\ln(\beta/\ln2-r)$ = 42.1 ns. In the short-pulse limit, $M$ exceeds 2 at every shorter delay.

(d) The least residual rise at zero delay is $\Delta T_{min}$ = 22.5 K. Since $\Delta T$ is proportional to $P_h$ at fixed $t_h$, the heating power must exceed

$$P_{min}=\frac{\Delta T_{min}}{R_{th}\left(1-e^{-t_h/\tau}\right)},$$

which is 3.56 × 10⁻⁵ W. The given heating pulse meets this condition.

(e) At the start of the programming pulse $q(0)=M$ = 21.9. At its end $q(t_p)$ = 18.2. By Problem 7 the enhancement of the whole pulse lies between these values, and the integrals give $\overline M$ = 19.9.

**Result for the model filament.** The state change in the second pulse depends on the delay through

$$M=\exp\left(\frac{\beta e^{-\Delta t/\tau}}{1+re^{-\Delta t/\tau}}\right).$$

The enhancement starts at 108, loses its first factor $e$ within 5.85 ns, and approaches 1 with the thermal time constant of 20.0 ns. These values belong to the assumed parameters, to prescribed pulse powers and to a programming pulse short compared with $\tau$.